# Cathode-short spacing for a thyristor under a fast voltage ramp: test program

```python
"""Cathode-short spacing of a silicon thyristor under a voltage ramp.
Result under test: L = sqrt(8 U / (R C r)), from peak drop J R L^2 / 8.
L: edge-to-edge short spacing, U: permitted drop, R: p-base sheet resistance,
C: blocking-junction capacitance per area, r: voltage rate, J = C r.
Internal lengths are in cm; other units are V, A, s, F and ohm.
Silicon device values below are rough and size effects outside this model.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse import diags, eye, kron
from scipy.sparse.linalg import spsolve

q = const.e
kb_ev = const.k / const.e
eps = 11.7 * const.epsilon_0 / 100.0

# Stated problem
cap = 1.0e-9
sheet_r = 500.0
rate = 1.0e9
drop = 0.7
current = cap * rate
spacing = np.sqrt(8.0 * drop / (sheet_r * current))


def ladder_peak(length, density, sections=200):
    """Peak node voltage of a grounded-end resistor ladder."""
    h = length / sections
    conductance = 1.0 / (sheet_r * h)
    bands = np.zeros((3, sections - 1))
    bands[0, 1:] = -conductance
    bands[1] = 2.0 * conductance
    bands[2, :-1] = -conductance
    voltage = solve_banded((1, 1), bands, np.full(sections - 1, density * h))
    return voltage.max()


ladder_spacing = brentq(lambda x: ladder_peak(x, current) - drop, 0.01, 1.0)
assert abs(ladder_spacing / spacing - 1.0) < 1e-8
fast_spacing = brentq(lambda x: ladder_peak(x, 4 * current) - drop, 0.01, 1.0)
assert abs(fast_spacing / spacing - 0.5) < 1e-8

# Rough silicon device values
temp = 300.0
hot_temp = 400.0
n_base_doping = 1.0e14
p_base_doping = 2.0e16
emitter_doping = 1.0e19
ni = 1.0e10
hole_mobility_p = 400.0
electron_mobility_p = 1000.0
hole_mobility_n = 450.0
n_base_width = 200.0e-4
pnp_gain = 0.3
ramp_voltage = 1000.0
critical_field = 2.0e5
thermal_v = kb_ev * temp
acceptors_area = 1.0 / (q * hole_mobility_p * sheet_r)
thickness = acceptors_area / p_base_doping

# Two-dimensional conduction: insulating emitter, grounded top short.
nz = 24
dz = thickness / nz
n_emitter = int(round(0.5 * spacing / dz))
dx = 0.5 * spacing / n_emitter
n_short = int(round(100.0e-4 / dx))
nx = n_emitter + n_short


def insulated_line(count):
    diagonal = np.full(count, 2.0)
    diagonal[[0, -1]] = 1.0
    side = -np.ones(count - 1)
    return diags([side, diagonal, side], [-1, 0, 1])


conductivity = 1.0 / (sheet_r * thickness)
matrix = conductivity * (
    dz / dx * kron(insulated_line(nx), eye(nz))
    + dx / dz * kron(eye(nx), insulated_line(nz))
)
contact = np.zeros((nx, nz))
contact[:n_short, -1] = 2.0 * conductivity * dx / dz
source = np.zeros((nx, nz))
source[:, 0] = current * dx
potential = spsolve((matrix + diags(contact.ravel())).tocsc(), source.ravel())
drop_2d = potential.reshape(nx, nz)[-1, -1]
edge_drop = sheet_r * current * spacing / 2 * (2 * np.log(2) / np.pi) * thickness
# Tolerance covers the contact-edge singularity and terms of order thickness^2.
assert abs((drop_2d - drop) / edge_drop - 1.0) < 0.15

# Abrupt-junction electrostatics
built_in = thermal_v * np.log(n_base_doping * p_base_doping / ni**2)


def depletion_width(voltage):
    return np.sqrt(2 * eps * (voltage + built_in) / (q * n_base_doping))


def junction_cap(voltage):
    return eps / depletion_width(voltage)


for voltage in (0.0, 10.0, 500.0):
    width = depletion_width(voltage)
    integrated_v = quad(lambda x: q * n_base_doping * (width - x) / eps,
                        0.0, width)[0]
    assert abs(integrated_v / (voltage + built_in) - 1.0) < 1e-8
    dv = 1.0e-4
    numerical_cap = q * n_base_doping * (
        depletion_width(voltage + dv) - depletion_width(voltage - dv)) / (2 * dv)
    assert abs(numerical_cap / junction_cap(voltage) - 1.0) < 1e-5

end_width = depletion_width(ramp_voltage)
real_field = q * n_base_doping * end_width / eps
constant_cap_field = cap * ramp_voltage / eps
bias_for_cap = q * n_base_doping * eps / (2 * cap**2) - built_in
depleted_fraction = n_base_doping * end_width / acceptors_area
assert real_field < critical_field < constant_cap_field
assert end_width < n_base_width

# Emitter capacitance and lateral transient; time is in ns here.
emitter_built_in = thermal_v * np.log(p_base_doping * emitter_doping / ni**2)
emitter_cap = np.sqrt(q * eps * p_base_doping / (2 * emitter_built_in))
sections = 80
h = spacing / sections
lateral = (np.diag(np.full(sections - 1, -2.0))
           + np.diag(np.ones(sections - 2), 1)
           + np.diag(np.ones(sections - 2), -1))
lateral *= 1.0e-9 / (h**2 * sheet_r * emitter_cap)
slow_time = sheet_r * emitter_cap * spacing**2 / np.pi**2
numerical_time = 1.0e-9 / np.min(-np.linalg.eigvalsh(lateral))
assert abs(numerical_time / slow_time - 1.0) < 1e-3


def transient(capacitance_law):
    def derivative(time_ns, voltage):
        applied = rate * time_ns * 1.0e-9
        drive = capacitance_law(applied) * rate * 1.0e-9 / emitter_cap
        return lateral @ voltage + drive
    times = np.r_[0.0, np.geomspace(0.01, 1000.0, 1000)]
    result = solve_ivp(derivative, (0.0, 1000.0), np.zeros(sections - 1),
                       method="BDF", jac=lateral, t_eval=times,
                       rtol=1e-6, atol=1e-8)
    assert result.success
    return times, result.y[sections // 2 - 1]


times, constant_response = transient(lambda voltage: cap)
assert abs(constant_response[-1] - drop) < 1e-4
times, real_response = transient(junction_cap)
peak_index = np.argmax(real_response)
transient_peak = real_response[peak_index]
surge_drop = drop * junction_cap(0.0) / cap
assert transient_peak < drop < surge_drop

# Thin-base injection against diffusion with a rough 10 microsecond lifetime.
electron_diffusion = electron_mobility_p * thermal_v
lifetime = 1.0e-5
cells = 2000
step = thickness / cells
bands = np.zeros((3, cells - 1))
bands[0, 1:] = 1.0
bands[1] = -2.0 - step**2 / (electron_diffusion * lifetime)
bands[2, :-1] = 1.0
rhs = np.zeros(cells - 1)
rhs[0] = -1.0
density = solve_banded((1, 1), bands, rhs)
numerical_gradient = (3.0 - 4.0 * density[0] + density[1]) / (2 * step)
assert abs(numerical_gradient * thickness - 1.0) < 0.01


def gap(kelvin):
    return 1.17 - 4.73e-4 * kelvin**2 / (kelvin + 636.0)


def band_integral(kelvin):
    energy = kb_ev * kelvin
    return quad(lambda e: np.sqrt(e) * np.exp(-e / energy), 0, 40 * energy)[0]


state_ratio = band_integral(hot_temp) / band_integral(temp)
assert abs(state_ratio / (hot_temp / temp)**1.5 - 1.0) < 1e-6
hot_ni = ni * (hot_temp / temp)**1.5 * np.exp(
    gap(temp) / (2 * kb_ev * temp) - gap(hot_temp) / (2 * kb_ev * hot_temp))


def saturation_current(kelvin, carrier_density):
    mobility = electron_mobility_p * (kelvin / temp)**-2
    diffusion = mobility * kb_ev * kelvin
    return q * diffusion * carrier_density**2 / acceptors_area


cold_saturation = saturation_current(temp, ni)
hot_saturation = saturation_current(hot_temp, hot_ni)
cold_onset = thermal_v * np.log(current / cold_saturation)
hot_onset = kb_ev * hot_temp * np.log(current / hot_saturation)
injected_at_limit = cold_saturation * np.exp(drop / thermal_v)
hot_sheet_r = sheet_r * (hot_temp / temp)**2
cold_onset_spacing = np.sqrt(8 * cold_onset / (sheet_r * current))
hot_spacing = np.sqrt(8 * hot_onset / (hot_sheet_r * current))
assert hot_spacing < cold_onset_spacing < spacing

# Static pnp feedback, and the distance holes diffuse during the ramp.
# Hole drift is left out, so this distance alone doesn't set the gain reached.
feedback_sum = sum(current * pnp_gain**n for n in range(60))
amplified_current = current / (1 - pnp_gain)
assert abs(feedback_sum / amplified_current - 1.0) < 1e-12
gain_spacing = spacing * np.sqrt(1 - pnp_gain)
gain_ladder = brentq(lambda x: ladder_peak(x, feedback_sum) - drop, 0.01, 1.0)
assert abs(gain_ladder / gain_spacing - 1.0) < 1e-8
hole_diffusion = hole_mobility_n * thermal_v
ramp_time = ramp_voltage / rate
diffusion_distance = np.sqrt(2 * hole_diffusion * ramp_time)
remaining_base = n_base_width - end_width


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Junction capacitance C", cap * 1e9, "nF/cm^2")
show("p-base sheet resistance R", sheet_r, "ohm/square")
show("Voltage rate r", rate / 1e9, "kV/us")
show("Permitted drop U", drop, "V")
show("Displacement current J", current, "A/cm^2")
show("Short spacing L, formula", spacing * 10, "mm")
show("Short spacing L, ladder", ladder_spacing * 10, "mm")
show("Half spacing", spacing * 5, "mm")
show("Spacing at four times the rate", fast_spacing * 10, "mm")
show("Current to each short edge per length", current * spacing / 2, "A/cm")
show("Largest lateral field", sheet_r * current * spacing / 2, "V/cm")
show("n-base doping, rough", n_base_doping, "cm^-3")
show("p-base doping, rough", p_base_doping, "cm^-3")
show("Emitter doping, rough", emitter_doping, "cm^-3")
show("p-base hole mobility, rough", hole_mobility_p, "cm^2/Vs")
show("p-base electron mobility, rough", electron_mobility_p, "cm^2/Vs")
show("p-base acceptors per area", acceptors_area, "cm^-2")
show("p-base thickness", thickness * 1e4, "um")
show("Two-dimensional total drop", drop_2d, "V")
show("Two-dimensional extra drop", drop_2d - drop, "V", 3)
show("Edge-formula extra drop", edge_drop, "V", 3)
show("Blocking-junction built-in voltage", built_in, "V", 3)
show("Junction capacitance at zero bias", junction_cap(0) * 1e9, "nF/cm^2", 3)
show("Bias where C is the stated value", bias_for_cap, "V", 3)
show("Junction capacitance at 1 kV", junction_cap(1000) * 1e9, "nF/cm^2", 3)
show("Depletion width at 1 kV", end_width * 1e4, "um", 3)
show("Peak field at 1 kV, varying C", real_field / 1e6, "MV/cm", 3)
show("Field at 1 kV if C were constant", constant_cap_field / 1e6, "MV/cm", 3)
show("Breakdown field, rough", critical_field / 1e6, "MV/cm", 2)
show("p-base charge depleted at 1 kV", depleted_fraction * 100, "%", 3)
show("Emitter capacitance at zero bias", emitter_cap * 1e9, "nF/cm^2", 3)
show("Slowest lateral time", slow_time * 1e9, "ns", 3)
show("Steady drop from zero-bias C", surge_drop, "V", 3)
show("Transient peak drop, varying C", transient_peak, "V", 3)
show("Time of transient peak", times[peak_index], "ns", 2)
show("Intrinsic density at 300 K, rough", ni, "cm^-3", 2)
show("Injected current at 0.7 V, 300 K", injected_at_limit, "A/cm^2", 3)
show("Onset where injection equals J, 300 K", cold_onset, "V", 3)
show("Spacing for that onset, 300 K", cold_onset_spacing * 10, "mm", 3)
show("Intrinsic density at 400 K", hot_ni, "cm^-3", 3)
show("Sheet resistance at 400 K, rough", hot_sheet_r, "ohm/square", 3)
show("Onset where injection equals J, 400 K", hot_onset, "V", 3)
show("Spacing for that onset, 400 K", hot_spacing * 10, "mm", 3)
show("pnp current gain alpha, rough", pnp_gain, "(no unit)", 2)
show("Current with static pnp gain", amplified_current, "A/cm^2", 3)
show("Spacing with static pnp gain", gain_spacing * 10, "mm", 3)
show("n-base width, rough", n_base_width * 1e4, "um", 3)
show("n-base hole mobility, rough", hole_mobility_n, "cm^2/Vs", 3)
show("Duration of a 1 kV ramp", ramp_time * 1e6, "us", 3)
show("Hole diffusion distance in ramp", diffusion_distance * 1e4, "um", 3)
show("Undepleted n-base at 1 kV", remaining_base * 1e4, "um", 3)
print("every check passed")
```

Running it gives:

```
Junction capacitance C: 1 nF/cm^2
p-base sheet resistance R: 500 ohm/square
Voltage rate r: 1 kV/us
Permitted drop U: 0.7 V
Displacement current J: 1 A/cm^2
Short spacing L, formula: 1.058 mm
Short spacing L, ladder: 1.058 mm
Half spacing: 0.5292 mm
Spacing at four times the rate: 0.5292 mm
Current to each short edge per length: 0.05292 A/cm
Largest lateral field: 26.46 V/cm
n-base doping, rough: 1e+14 cm^-3
p-base doping, rough: 2e+16 cm^-3
Emitter doping, rough: 1e+19 cm^-3
p-base hole mobility, rough: 400 cm^2/Vs
p-base electron mobility, rough: 1000 cm^2/Vs
p-base acceptors per area: 3.121e+13 cm^-2
p-base thickness: 15.6 um
Two-dimensional total drop: 0.7192 V
Two-dimensional extra drop: 0.0192 V
Edge-formula extra drop: 0.0182 V
Blocking-junction built-in voltage: 0.613 V
Junction capacitance at zero bias: 3.68 nF/cm^2
Bias where C is the stated value: 7.69 V
Junction capacitance at 1 kV: 0.0911 nF/cm^2
Depletion width at 1 kV: 114 um
Peak field at 1 kV, varying C: 0.176 MV/cm
Field at 1 kV if C were constant: 0.965 MV/cm
Breakdown field, rough: 0.2 MV/cm
p-base charge depleted at 1 kV: 3.65 %
Emitter capacitance at zero bias: 42.7 nF/cm^2
Slowest lateral time: 24.2 ns
Steady drop from zero-bias C: 2.58 V
Transient peak drop, varying C: 0.393 V
Time of transient peak: 27 ns
Intrinsic density at 300 K, rough: 1e+10 cm^-3
Injected current at 0.7 V, 300 K: 7.63 A/cm^2
Onset where injection equals J, 300 K: 0.647 V
Spacing for that onset, 300 K: 1.02 mm
Intrinsic density at 400 K: 5.28e+12 cm^-3
Sheet resistance at 400 K, rough: 889 ohm/square
Onset where injection equals J, 400 K: 0.441 V
Spacing for that onset, 400 K: 0.63 mm
pnp current gain alpha, rough: 0.3 (no unit)
Current with static pnp gain: 1.43 A/cm^2
Spacing with static pnp gain: 0.885 mm
n-base width, rough: 200 um
n-base hole mobility, rough: 450 cm^2/Vs
Duration of a 1 kV ramp: 1 us
Hole diffusion distance in ramp: 48.2 um
Undepleted n-base at 1 kV: 86.2 um
every check passed
```
